# Critical field for channelled orbits in a weak one-dimensional lateral potential

**Question**

I have a two-dimensional electron gas with a weak potential $V(x)=V_0\cos(2\pi x/a)$ and a perpendicular field $B$. My exercise says that the positive magnetoresistance at low field comes from "channelled" orbits, which run along the grooves of the potential, and that these orbits disappear above

$$B_c=\frac{2\pi V_0}{a e v_F}.$$

I can see that $2\pi V_0/a$ is the largest force the potential exerts, so the formula looks like a balance of forces. But the electron's speed varies with $x$, and it oscillates inside the groove, so I don't see why a balance at one point decides the fate of every orbit. Is the threshold sharp? And does the extra resistance really vanish at $B_c$?

**Answer**

The balance of forces does decide it, because a conserved quantity reduces the motion to one dimension. The threshold for the orbits is sharp in classical mechanics, and your formula is its weak-potential limit. The extra resistance does not vanish there, because other orbits contribute too.

**Setting up**

Let the charge be $-e$, the field $B>0$ along $+z$, $q=2\pi/a$, $\theta=qx$, and let $V_0$ be the amplitude of the screened potential. All electrons have energy $E_F=mv_F^2/2$, with $\varepsilon=V_0/E_F<1$. Between collisions

$$m\dot v_x=-eBv_y-V'(x),\qquad m\dot v_y=eBv_x .$$

Since $v_x=\dot x$, the second equation integrates at once:

$$m v_y=eB(x-x_0),$$

where $x_0$ is a constant of the orbit. Energy conservation gives the total momentum at $x$,

$$g(x)=mv(x)=\sqrt{2m(E_F-V(x))},$$

and $v_x^2\ge0$ requires $|mv_y|\le g$. Motion is therefore allowed where

$$eB|x-x_0|\le g(x).$$

The point $x_0$ is itself allowed, because $g(x_0)>0$. The allowed interval containing $x_0$ has $v_y$ of both signs: this is the cyclotron orbit, possibly distorted and drifting. In any other allowed interval $v_y$ keeps one sign, and the electron runs along $y$ while bounded in $x$. That is a channelled orbit. The question becomes whether a second interval can exist.

**Why one force balance decides**

Take $x>x_0$. The condition is $h(x)\le eBx_0$, with $h(x)=eBx-g(x)$.

- If $eB>\max g'$, then $h$ rises everywhere. Once it exceeds $eBx_0$ it never returns, so there is no second interval.
- If $eB<\max g'$, then $h$ falls somewhere, from a local maximum at $x_M$ to the next local minimum at $x_m>x_M$. Choose $x_0$ with $h(x_m)<eBx_0<h(x_M)$. The region around $x_m$ is allowed and $x_M$ is forbidden. Moreover $eBx_0<eBx_M-g(x_M)$ implies $x_0<x_M$, so the forbidden point separates $x_m$ from $x_0$. A channelled orbit exists.

For $x<x_0$, the reflection $x\to-x$ gives the same inequality, since $V$ is even. At equality only unstable straight orbits are left, one per period for each direction along $y$, with no weight in phase space.

Now differentiate $g^2=2m(E_F-V)$. This gives $2gg'=-2mV'$, so $g'=-V'/v$, and the threshold $B_*$ obeys

$$eB_*=\max_x\frac{-V'(x)}{v(x)} .$$

This is your balance of forces, $eBv=-V'$, taken at the most favourable point and with the local speed. For a weak potential $v\approx v_F$ and $\max(-V')=qV_0$, hence

$$B_*\simeq B_c=\frac{qV_0}{ev_F}=\frac{2\pi V_0}{a e v_F}.$$

**The correction from the varying speed**

With $v=v_F\sqrt{1-\varepsilon\cos\theta}$ and $u=\cos\theta$,

$$\left(\frac{B_*}{B_c}\right)^2=\max_u\frac{1-u^2}{1-\varepsilon u}.$$

Setting the numerator of the derivative to zero gives

$$-2u(1-\varepsilon u)+\varepsilon(1-u^2)=0\;\Rightarrow\;\varepsilon u^2-2u+\varepsilon=0 .$$

The root with $|u|\le1$ is $u=(1-s)/\varepsilon$, where $s=\sqrt{1-\varepsilon^2}$. Then $1-\varepsilon u=s$. The quadratic also gives $u^2=2u/\varepsilon-1$, so, using $\varepsilon^2=(1-s)(1+s)$,

$$1-u^2=2-\frac{2(1-s)}{\varepsilon^2}=2-\frac{2}{1+s}=\frac{2s}{1+s}.$$

Dividing by $s$,

$$B_*=B_c\sqrt{\frac{2}{1+\sqrt{1-\varepsilon^2}}}=B_c\left(1+\frac{\varepsilon^2}{8}+\dots\right).$$

The correction is of second order because the steepest point of the cosine lies at $V=0$, where $v=v_F$. As a test, orbits were integrated from points with $v_x=0$, asking whether $v_y$ stayed positive for three cyclotron periods. For $\varepsilon=0.6$ they gave $B_*/B_c=1.0543$, against 1.0541 from the formula.

**How many electrons are channelled?**

In two dimensions the energy shell is uniformly filled in $x$ and in the velocity direction $\phi$. As $B\to0$, an electron is trapped in a groove if $mv_x^2/2+V<V_0$. Let $\delta$ be the angle between its velocity and the $\pm y$ direction. To leading order in $\varepsilon$, $v_x^2=v_F^2\delta^2$, so

$$\delta^2<\varepsilon(1-\cos\theta)=2\varepsilon\sin^2(\theta/2).$$

There are two angular windows, each of width $2\sqrt{2\varepsilon}\,|\sin(\theta/2)|$. Dividing by $2\pi$ and using the mean $2/\pi$ of $|\sin(\theta/2)|$, the channelled fraction is

$$f(0)=\frac{4\sqrt2}{\pi^2}\sqrt\varepsilon .$$

It shrinks to zero as $B\to B_*$.

**From orbits to resistance**

Assume isotropic scattering with a constant time $\tau$. The potential exerts no force along $y$, so the average momentum balance is

$$0=-eE_y+eB\langle v_x\rangle-\frac{m\langle v_y\rangle}{\tau}.$$

With density $n$, $\mathbf j=-en\langle\mathbf v\rangle$ and $\rho_0=m/(ne^2\tau)$, this reads

$$E_y=\rho_0j_y-\frac{B}{ne}j_x .$$

So $\rho_{yy}=\rho_0$ and $\rho_{yx}=-B/(ne)$ are unchanged by the potential, and so is $\rho_{xy}=-\rho_{yx}$ by Onsager symmetry. Only $\rho_{xx}$ can change. Write $r=\rho_{xx}/\rho_0$, $c=\omega_c\tau=eB\tau/m$ and $\sigma_0=1/\rho_0$. Inverting the tensor,

$$\frac{\sigma_{yy}}{\sigma_0}=\frac{r}{r+c^2},\qquad \frac{\Delta\sigma_{yy}}{\sigma_0}=\frac{r}{r+c^2}-\frac1{1+c^2}=\frac{c^2(r-1)}{(r+c^2)(1+c^2)} .$$

A larger $\sigma_{yy}$ thus means a larger $\rho_{xx}$.

Channelled electrons raise $\sigma_{yy}$ because the field cannot turn them round. The time integral of their velocity correlation $\langle v_y(0)v_y(t)\rangle$ is about $v_F^2\tau$. Without the potential, electrons starting along $\pm y$ would have $v_F^2\tau/(1+c^2)$. The average over all directions at $B=0$, which corresponds to $\sigma_0$, is $v_F^2\tau/2$. Hence the channelled gain is

$$\frac{\Delta\sigma_{yy}}{\sigma_0}\approx2f\frac{c^2}{1+c^2}.$$

If the other orbits contribute nothing on balance, equating the two expressions gives $r-1=2f(r+c^2)$, or

$$\frac{\Delta\rho_{xx}}{\rho_0}=r-1\approx\frac{2f(1+c^2)}{1-2f}.$$

The factor $1+c^2$ grows with $B$ while $f$ falls to zero at $B_*$, where this contribution ends. Which factor wins at lower field depends on the sample. For the example below, the estimate dips slightly at first, to 0.47 at $0.1B_c$, then rises to about 0.78 near $0.5B_c$ and falls to zero at $B_*$.

**What remains above the threshold**

Cyclotron orbits drift along $y$. For $c\gg1$ and a weak potential, average $m\dot v_x=-eBv_y-V'$ over an undisturbed orbit of radius $R=v_F/\omega_c$:

$$v_d=-\frac{\langle V'\rangle}{eB}=\frac{qV_0}{eB}J_0(qR)\sin qx_0 .$$

Its mean square is $(qV_0/eB)^2J_0^2/2$. An isotropic collision keeps $x$ but redraws $x_0$. Averaging over the orbit before the collision and over the new direction after it gives one factor $J_0$ each, so a fraction $J_0^2$ of the drift correlation survives. Summing over collisions replaces $\tau$ by $\tau/(1-J_0^2)$. Dividing by $v_F^2\tau/2$ gives $\Delta\sigma_{yy}/\sigma_0=(B_c/B)^2J_0^2/(1-J_0^2)$. For $c\gg1$ and small $r-1$, $\Delta\rho_{xx}/\rho_0\approx c^2\Delta\sigma_{yy}/\sigma_0$, so

$$\frac{\Delta\rho_{xx}}{\rho_0}\approx(\mu B_c)^2\frac{J_0^2(qR)}{1-J_0^2(qR)},\qquad \mu=\frac{e\tau}{m}.$$

Nothing in this expression switches off at $B_c$.

**Numbers**

Take rough typical values for a GaAs/AlGaAs lateral superlattice: density $3\times10^{11}$ cm$^{-2}$, mobility $5\times10^5$ cm$^2$/Vs, $a=300$ nm, $V_0=1$ meV and mass $0.067\,m_e$. Then $E_F=10.7$ meV, $\varepsilon=0.093$, $v_F=2.37\times10^5$ m/s, and

$$B_c=\frac{2\pi\times10^{-3}\ \mathrm{V}}{(300\times10^{-9}\ \mathrm m)(2.37\times10^5\ \mathrm{m/s})}=88\ \mathrm{mT}\quad(880\ \text{gauss}).$$

The varying speed raises this by only 0.1 %.

The Boltzmann equation for this model, solved numerically with isotropic scattering, gives the values of $\Delta\rho_{xx}/\rho_0$ in the numerical output. They rise from 0.02 at $B=0$ to 0.91 at $0.6B_c$, and are 0.37 at $B_c$, 0.21 at $1.2B_c$ and 1.06 at $2B_c$. The curve oscillates strongly between these fields: it reaches about 0.95 at $0.65B_c$, 0.7 at $0.94B_c$ and at $1.09B_c$, and 0.8 at $1.3B_c$, so $B_c$ and $1.2B_c$ happen to lie near minima. The low-field hump peaks below the threshold, and $B_c$ is not a zero of the magnetoresistance. The drift formula explains the values above the threshold only in part. At $2B_c$ it gives 0.94, against 1.06 from the full solution. At $1.2B_c$, $R=1024/1.2=853$ nm and $qR=17.9$, close to the zero of $J_0$ near 18.1, so the formula also predicts a small value there, but 0.03 instead of 0.21. Part of this gap arises because $c=5.3$ is not very large: with nearly undisturbed circles and this finite $c$ the value is already about 0.1. The rest lies beyond the weak-potential approximation. Near maxima of $J_0^2$ the formula does much better, giving 0.65 against about 0.70 at $1.09B_c$ and 0.78 against 0.79 at $1.3B_c$. The fields in the table are too widely spaced to show these oscillations, which continue below the threshold: the dip at $0.7B_c$ lies at the zero of $J_0$ at $qR=30.6$, and another dip near $0.78B_c$ lies at the next zero, $qR=27.5$. Convergence was checked at $0.5B_c$, where a smaller basis changed the result by 2 %, or 0.016, so the second decimal of these values is uncertain.

At $0.5B_c$, $c=2.21$ and $f=0.0586$. The estimate gives $2(0.0586)(5.87)/0.883=0.78$, against 0.82 from the full solution. Sorting the gain in $\sigma_{yy}/\sigma_0$ by starting point gives 0.104 from channelled electrons and 0.102 in total, so the channelled ones account for the effect here. The estimate fails at smaller $c$: at $0.1B_c$ it gives 0.47 instead of 0.11, so the other orbits must then make a negative contribution. At $0.9B_c$ it gives 0.25 instead of 0.57, and drifting orbits matter.

**Real samples**

The assumption most at risk is isotropic scattering. In high-mobility heterostructures remote donors scatter mainly through small angles. If the direction diffuses with $\langle\delta\phi^2\rangle=2t/\tau$, an electron leaves a channel of half-width $\sqrt{2\varepsilon}$ after $t\approx\varepsilon\tau=1.8$ ps, instead of $\tau=19$ ps. That estimate is for an electron starting at the centre of the channel's widest point at $B=0$. The average stay is shorter, and it shrinks further as the field narrows the channel. Small-angle scattering thus leaves the collisionless threshold alone but cuts the time spent in a channel by well over a factor of ten, so the resistances above should not be used as predictions for such a sample.

Quantum mechanics blurs the threshold itself. The channel's area in $(x,p_x)$, divided by Planck's constant, is $k_Faf/2$: 3.6 states at $B=0$, and one at $0.56B_c\approx50$ mT. Above that field the classical picture of a channel is doubtful, and a sharp feature at 88 mT should not be expected. Thermal spread at 4.2 K is smaller: $k_BT/2E_F$ is 1.7 %, and since the thermal window has an rms width of $1.8k_BT$, the threshold is smeared by about 3 % of $B_c$. Finally, if a weak potential is not a pure cosine, replace $2\pi V_0/a$ by its largest slope. The correction from the varying speed can then be of first order in $\varepsilon$, because the steepest point need not lie where $v=v_F$. Extracting $V_0$ from a measured $B_c$ relies on knowing that shape.

## Table of computed values

```
density 3.00e+11 cm^-2, mobility 5.00e+05 cm2/Vs
period 300 nm, V0 1.00 meV, mass 0.067 m_e, T 4.2 K
Fermi energy 10.719 meV, eps = V0/EF = 0.0933
Fermi velocity 2.3723e+05 m/s, k_F 0.1373 nm^-1
scattering time 19.05 ps, mean free path 4.518 um
q*l = 94.63
Bc = 88.29 mT = 882.9 gauss
B_star = 88.38 mT
mobility*Bc = 4.414
cyclotron radius at Bc 1024 nm
eps 0.0933: B_star/Bc formula 1.00109, orbits 1.0011
eps 0.6000: B_star/Bc formula 1.05409, orbits 1.0543
channelled share at B=0: 0.1762, small-eps law 0.1751
share at 0.5 Bc: formula 0.0586, orbits 0.0585
drift test (eps 0.01, qR 7.0): solver 0.02226, formula 0.02216
B/Bc   B (mT)   channelled share   Delta rho_xx/rho_0
 0.0     0.00       0.1762           0.0203
 0.1     8.83       0.1416           0.1061
 0.2    17.66       0.1164           0.2769
 0.3    26.49       0.0948           0.4764
 0.4    35.31       0.0757           0.6559
 0.5    44.14       0.0586           0.8193
 0.6    52.97       0.0433           0.9097
 0.7    61.80       0.0296           0.8094
 0.8    70.63       0.0175           0.8761
 0.9    79.46       0.0073           0.5652
 1.0    88.29       0.0000           0.3654
 1.2   105.94       0.0000           0.2070
 1.5   132.43       0.0000           0.3723
 2.0   176.57       0.0000           1.0565
largest Delta rho_xx/rho_0 in table: 1.0565 at 2.0 Bc
convergence at 0.5 Bc: shift from smaller basis -0.01640
at 0.5 Bc: omega_c*tau = 2.207
v_y memory/(vF^2 tau): channelled 1.058, no potential 0.170
gain of sigma_yy/sigma_0: total 0.1016, from channelled starts 0.1044
quantum states per channel: 3.63 at B=0, 1.21 at 0.5 Bc
one state per channel left at 0.564 Bc
Landau spacing at Bc 0.1525 meV, EF/spacing 70.3
kT 0.362 meV, spread of Bc kT/(2EF) 1.69 %
nonparabolicity EF/gap (rough gap 1.5 eV) 0.71 %
small-angle scattering: channel stay about eps*tau = 1.78 ps
```
